# Heat conduction by a random walk of energy between atomic oscillators

A disordered solid is modelled by atoms of mass $m$ with mean spacing $a=n^{-1/3}$, where $n$ is the number of atoms per volume. Each atom has six neighbours, placed for the counting as on a simple cubic lattice, and vibrates in three directions at a single frequency $\nu$. Neighbouring vibrations are assumed to have independent random phases. Energy then has no memory of the direction from which it came, and it wanders from atom to atom. The problem is to find the heat conductivity $\kappa$, defined by $q=-\kappa\,dT/dx$ with $q$ the heat current per area, and to find out how far the assumptions can be trusted.

## (a) How long does an atom keep its energy?

*Each displacement component $u_i$ is coupled by springs of constant $k$ to the same component on the six neighbours. Find the frequency with the neighbours held fixed. Then compare the work done by the neighbours in half a period with the energy of the atom, for equal amplitudes and random phases.*

**Solution.** The spring to neighbour $j$ exerts the force $-k(u_i-u_j)$. Summing over six neighbours gives

$$m\ddot u_i=-\sum_j k(u_i-u_j)=-6k\,u_i+k\sum_j u_j .$$

With the neighbours at rest the last sum vanishes, and the atom oscillates with

$$\Omega^2=\frac{6k}{m},\qquad \nu=\frac{\Omega}{2\pi}.$$

Moving neighbours add the force $k\sum_j u_j$. Let the atom move as $u_0=A\sin\Omega t$ and one neighbour as $u_j=A\sin(\Omega t+\varphi)$. In half a period, $\pi/\Omega$, this neighbour does the work

$$W_j=\int_0^{\pi/\Omega}k u_j\dot u_0\,dt
=\frac{kA^2\Omega}{2}\int_0^{\pi/\Omega}\left[\sin(2\Omega t+\varphi)+\sin\varphi\right]dt .$$

The first term runs through one full cycle and integrates to zero. The second gives

$$W_j=\frac{\pi}{2}\,kA^2\sin\varphi .$$

Its mean over $\varphi$ is zero and its mean square is $\tfrac12(\pi kA^2/2)^2$. For independent phases the mean squares of the six neighbours add:

$$W_{\rm rms}=\sqrt{6\cdot\tfrac12}\;\frac{\pi}{2}kA^2=\frac{\sqrt3\,\pi}{2}kA^2 .$$

The energy of this component is $E=\tfrac12(6k)A^2=3kA^2$, so

$$\frac{W_{\rm rms}}{E}=\frac{\pi}{\sqrt{12}}\approx0.91 .$$

The work exchanged in half a period is thus about as large as the energy itself. The calculation took the motion as undisturbed, and its own result shows that the motion is strongly disturbed. It therefore fixes a time scale, not a precise rate. It also says nothing about the direction of heat flow, because the mean work vanishes at this order in the coupling. The net transfer begins at second order; part (e) computes it without expanding in the coupling.

The estimate suggests the following closure: an atom passes on its energy in the time

$$\tau=\frac{1}{2\nu},$$

in equal shares to its six neighbours. This is an assumption of the model.

## (b) From energy exchange to conductivity

*Write the energy balance of an atom for a general exchange time $\tau$. Let each atom have a local temperature $T_i$ and the mean thermal energy $\varepsilon(T_i)$. Find $\kappa$ and the energy diffusivity $D$.*

**Solution.** Atom $i$ gives away energy at the rate $E_i/\tau$, one sixth of it to each neighbour. It receives $E_j/(6\tau)$ from each neighbour $j$. Hence

$$\frac{dE_i}{dt}=-\frac{E_i}{\tau}+\sum_j\frac{E_j}{6\tau}
=\frac{1}{6\tau}\sum_j(E_j-E_i).$$

What one atom loses across a bond its neighbour gains, so the total energy is conserved.

Let the temperature vary along $x$. Atoms within a plane normal to $x$ have equal mean energies and exchange no net heat. Between plane $i$ and plane $i+1$ there is one bond per area $a^2$, which carries the net power $[\varepsilon(T_i)-\varepsilon(T_{i+1})]/(6\tau)$. The heat current is

$$q=\frac{\varepsilon(T_i)-\varepsilon(T_{i+1})}{6\tau a^2}.$$

If the temperature changes little over one spacing, then

$$\varepsilon(T_{i+1})-\varepsilon(T_i)\approx c\,a\,\frac{dT}{dx},\qquad c=\frac{d\varepsilon}{dT},$$

where $c$ is the heat capacity per atom. Inserting this gives

$$q=-\frac{c}{6a\tau}\frac{dT}{dx},\qquad \kappa=\frac{c}{6a\tau}.$$

The change of temperature over $a$ must be small on the scale on which $c(T)$ itself varies. This is more demanding at low temperature, where $c$ turns out to vary steeply.

For the diffusivity, let $E$ vary slowly in space. The two neighbours along $x$ contribute

$$E(x+a)+E(x-a)-2E(x)\approx a^2\frac{\partial^2E}{\partial x^2},$$

and the other two directions contribute likewise. The balance becomes

$$\frac{\partial E}{\partial t}=D\nabla^2E,\qquad D=\frac{a^2}{6\tau}.$$

The heat capacity per volume is $C=c/a^3$, and $CD=c/(6a\tau)=\kappa$, as it must be.

## (c) The conductivity and its limits

*Insert the exchange time of part (a) and the thermal energy of three quantum oscillators. In what sense is $\kappa$ proportional to the inverse spacing? Find the limits of high and low temperature.*

**Solution.** With $1/\tau=2\nu$,

$$\boxed{\kappa=\frac{c\,\nu}{3a}}$$

The conductivity is proportional to the heat capacity **per atom**, to the frequency and to the inverse spacing. The words "per atom" matter. In terms of the heat capacity per volume, $c=Ca^3$, the same result reads

$$\kappa=\tfrac13\,C\nu a^2 ,$$

which rises with $a$ at fixed $C$ and $\nu$. The two forms agree; they hold different quantities fixed. The second can also be written $\tfrac13C(\nu a)a$, the kinetic formula for carriers with free path $a$ and effective speed $\nu a$.

The proportionality needs less than the full closure. If the exchange time is any fixed fraction $\beta$ of the period, $\tau=\beta/\nu$, then $\kappa=c\nu/(6\beta a)$. The choice $\beta=\tfrac12$ affects only the number in front.

For the heat capacity, set $x=h\nu/(k_BT)$. An oscillator with levels $sh\nu$ above its ground state, $s=0,1,2,\dots$, has the partition function

$$Z=\sum_s e^{-sx}=\frac{1}{1-e^{-x}},\qquad
\langle s\rangle=-\frac{d\ln Z}{dx}=\frac{1}{e^x-1}.$$

Three directions give $\varepsilon=3h\nu/(e^x-1)$. The zero-point energy is left out because it does not depend on temperature. Since $dx/dT=-x/T$,

$$c=\frac{d\varepsilon}{dx}\frac{dx}{dT}
=\frac{-3h\nu\,e^x}{(e^x-1)^2}\left(-\frac{x}{T}\right)
=3k_B\frac{x^2e^x}{(e^x-1)^2},$$

where $h\nu/T=k_Bx$ was used. The conductivity is therefore

$$\kappa=\frac{k_B\nu}{a}\,\frac{x^2e^x}{(e^x-1)^2}
=\frac{k_B\nu}{a}\left[\frac{x/2}{\sinh(x/2)}\right]^2 .$$

The second form follows from $e^x-1=2e^{x/2}\sinh(x/2)$. The bracket falls as $x$ grows, so $\kappa$ rises with temperature throughout.

*High temperature, $x\ll1$.* From $\sinh y\approx y(1+y^2/6)$ with $y=x/2$,

$$\kappa\approx\frac{k_B\nu}{a}\left(1-\frac{x^2}{12}\right).$$

The conductivity saturates at $k_B\nu/a$: both the heat capacity and the hopping rate are then constant.

*Low temperature, $x\gg1$.* Here $e^x-1\approx e^x$, and

$$\kappa\approx\frac{k_B\nu}{a}\,x^2e^{-x}.$$

Heat conduction freezes out because few oscillators hold even one quantum. The hopping rate has not changed.

## (d) Numbers

*Take the round model parameters $a=0.25$ nm and $\nu=5$ THz, which stand for no particular material. Evaluate the model at 300 K and follow $\kappa$ with temperature.*

**Solution.** The exchange time is

$$\tau=\frac{1}{2\times5\times10^{12}\ {\rm s^{-1}}}=1.0\times10^{-13}\ {\rm s},$$

and the diffusivity is

$$D=\frac{(2.5\times10^{-10}\ {\rm m})^2}{6\times1.0\times10^{-13}\ {\rm s}}
=1.04\times10^{-7}\ {\rm m^2/s}.$$

The quantum of vibration corresponds to $h\nu/k_B=240$ K, so $x=0.80$ at 300 K. The heat capacity is then $0.948$ of its classical value $3k_B$, or $c=3.93\times10^{-23}$ J/K per atom. The conductivity is

$$\kappa=\frac{3.93\times10^{-23}\times5\times10^{12}}{3\times2.5\times10^{-10}}\ \frac{\rm W}{\rm m\,K}
\approx0.26\ \frac{\rm W}{\rm m\,K}.$$

The route through the volume gives the same value: $C=2.51\times10^6$ J/(m³ K), multiplied by $D$, is again 0.26 W/(m K).

| $T$ (K) | $\kappa$ (W/(m K)) |
|---|---|
| 30 | 0.0059 |
| 100 | 0.17 |
| 300 | 0.26 |
| 1000 | 0.27 |

The high-temperature limit is $k_B\nu/a=0.28$ W/(m K). At 300 K the model is already within about 5% of it, in line with $x^2/12\approx0.05$. At 30 K, $x=8.0$ and $x^2e^{-x}\approx0.021$, which accounts for the fall by a factor of nearly fifty below the limit. The 30 K row only illustrates the formula: there $k_BT$ is small compared with $h\nu$, outside the range of the model found in part (f).

The step from the energy balance to $\kappa$ was tested on a three-dimensional slab between two heat reservoirs, for several values of $T$, $\nu$ and $a$. The largest relative deviation from the formula was about $10^{-7}$. This confirms the counting of bonds and the heat capacity. It does not test the exchange time, which went into both sides.

## (e) Is half a period a fair exchange time?

*Start one atom of the classical spring lattice with unit energy and a random phase, all others being at rest. Find how far the energy has spread after half a period. Then suppose that all phases are scrambled every half period, and find the resulting conductivity.*

**Solution.** Use the scaled variables $X_i=\sqrt m\,\Omega u_i$ and $V_i=\sqrt m\,\dot u_i$, so that the site energy is $\tfrac12(X_i^2+V_i^2)$. Measure time as $s=\Omega t$ and length in units of $a$. The equation of motion from part (a) becomes

$$\frac{d^2X_i}{ds^2}=-X_i+\frac16\sum_jX_j .$$

For a wave $e^{i\mathbf q\cdot\mathbf r}$ the six neighbours add up to $2(\cos q_x+\cos q_y+\cos q_z)$ times the value at the site. The wave therefore oscillates at the relative frequency $w=\omega/\Omega$ with

$$w^2=1-\tfrac13(\cos q_x+\cos q_y+\cos q_z).$$

Half a period is $s=\pi$. With $\theta=\pi w$, each wave amplitude evolves as

$$X_{\mathbf q}\to\cos\theta\,X_{\mathbf q}+\frac{\sin\theta}{w}V_{\mathbf q},\qquad
V_{\mathbf q}\to\cos\theta\,V_{\mathbf q}-w\sin\theta\,X_{\mathbf q}.$$

The start is $X_0=\sqrt2\cos\varphi$, $V_0=\sqrt2\sin\varphi$ at the origin, which gives every wave the same initial $X_{\mathbf q}$ and the same initial $V_{\mathbf q}$. Let $A_{\mathbf r}$, $B_{\mathbf r}$ and $G_{\mathbf r}$ be the inverse Fourier transforms of $\cos\theta$, $\sin\theta/w$ and $w\sin\theta$. Averaging over $\varphi$ removes the cross terms and replaces $\cos^2\varphi$ and $\sin^2\varphi$ by $\tfrac12$. The mean energy at site $\mathbf r$ is

$$e_{\mathbf r}=A_{\mathbf r}^2+\tfrac12B_{\mathbf r}^2+\tfrac12G_{\mathbf r}^2 .$$

By Parseval's theorem, sums over sites become averages $\langle\cdot\rangle$ over wave vectors. The total site energy is

$$S_0=\left\langle\cos^2\theta+\tfrac12\sin^2\theta\left(\frac1{w^2}+w^2\right)\right\rangle
=1+\tfrac12\left\langle\sin^2\theta\left(\frac1w-w\right)^2\right\rangle .$$

A factor $\mathbf r$ in the sum corresponds to a gradient in $\mathbf q$. From $2w\,\partial w/\partial q_x=\tfrac13\sin q_x$,

$$|\nabla w|^2=\frac{\sin^2q_x+\sin^2q_y+\sin^2q_z}{36\,w^2}.$$

Differentiating the three functions with respect to $w$ gives $-\pi\sin\theta$, then $\pi\cos\theta/w-\sin\theta/w^2$, and $\sin\theta+\pi w\cos\theta$. The second moment $S_2=\sum_{\mathbf r}r^2e_{\mathbf r}$ is therefore

$$S_2=\Big\langle|\nabla w|^2\Big[\pi^2\sin^2\theta+\tfrac12\Big(\frac{\pi\cos\theta}{w}-\frac{\sin\theta}{w^2}\Big)^2+\tfrac12(\sin\theta+\pi w\cos\theta)^2\Big]\Big\rangle .$$

Numerically $S_0=1.14$, and the mean square step is

$$R=\frac{S_2}{S_0}=0.58$$

in units of $a^2$. Direct integration of the equations of motion gives the same two numbers.

The value $S_0>1$ needs an explanation. The energy of the lattice consists of the site energies and a coupling part, $-k\sum u_iu_j$ over bonds. The coupling part is zero at the start, when one atom alone is displaced. The total is conserved, so after half a period the coupling part is $-0.14$ of the initial energy and the site energies sum to 1.14.

Now scramble the phases. Different sites become uncorrelated, so their later contributions to the mean energy add without interference. Each half period then spreads the energy by the same symmetric pattern $e_{\mathbf r}/S_0$. Independent steps of zero mean have additive mean squares, so after $N$ half periods

$$\langle r^2\rangle=NRa^2 .$$

In three dimensions diffusion means $\langle r^2\rangle=6Dt$. With $t=N\tau$ this gives $D=Ra^2/(6\tau)$, and multiplication by $C=c/a^3$ gives

$$\kappa=R\,\frac{c\nu}{3a}.$$

The closure used in part (b) corresponds to $R=1$: the mean square step in the time $\tau$ is $a^2$. The spring lattice yields a somewhat smaller step. At 300 K the example changes from 0.26 to 0.15 W/(m K). The dependence on $c$, $\nu$ and $a$ survives, but the factor $\tfrac13$ is reduced to $R/3\approx0.19$. This value belongs to scrambling every half period. Between scramblings the spread grows roughly as the square of the time, so the factor grows roughly in proportion to the scrambling time, opposite to the $1/(6\beta)$ of part (c). Scrambling once per full period, with the coherent spread 2.37 of part (f), gives $2.37/(2\cdot3)\approx0.40$, above $\tfrac13$. The calculation therefore confirms the size of the step in half a period, not the choice of half a period.

The value with $R$ is no exact conductivity either. Scrambling sets the mean coupling energy back to zero, and so feeds in energy at each step, namely 14% of the site energy present at the start of that step. Dividing by $S_0$ removes this growth from the profile, but the scrambling remains an imposed substitute for real disorder. Moreover, $R$ counts the site energies only; sharing the coupling energy of each bond between its two atoms gives a smaller step, so $R$ depends on how the energy is assigned to sites. The choice to scramble every half period is also part of that model.

## (f) What do the random phases do, and where does the model fail?

*Repeat the spreading without scrambling. What does the comparison say about crystals, and about glasses at low temperature?*

**Solution.** Without scrambling, the formulas of part (e) hold at any time $s$ if $\theta=ws$ and the explicit factors $\pi$ in $S_2$ become $s$. At late times the terms with $s^2$ dominate:

$$S_2\approx s^2\left\langle|\nabla w|^2\left[\sin^2\theta+\tfrac12\cos^2\theta\left(\frac1{w^2}+w^2\right)\right]\right\rangle .$$

The squares of sine and cosine average to $\tfrac12$ over the many waves, so the average tends to a constant. The total $S_0$ stays bounded, because $\sin^2\theta\le1$ and $\langle1/w^2\rangle$ is finite in three dimensions. The mean square spread thus grows as $t^2$. Each wave travels at its own group velocity and is not scattered.

The computed spreads, in units of $a^2$, show both laws. The scrambled column is an average over 500 runs with random phases; its departures from $NR$, at most about one percent, are sampling error.

| Half periods | Scrambled | Coherent |
|---|---|---|
| 1 | 0.58 | 0.58 |
| 2 | 1.17 | 2.37 |
| 3 | 1.73 | 5.40 |
| 4 | 2.31 | 9.61 |

From two to four half periods the scrambled spread grows by a factor 1.97, close to the 2 of diffusion. The coherent spread grows by 4.05, close to the 4 of free travel. The springs are the same in both columns, so the diffusion comes from the loss of phase relations and not from the strength of the coupling.

This sets the range of the model. In an ordered harmonic crystal, energy does not walk at random, and $\kappa=c\nu/(3a)$ does not apply. Heat resistance there requires something that scatters the waves, and their free path can be much longer than $a$. The formula describes the limiting case in which neighbouring vibrations lose their phase relation within about half a period. This loss is assumed here; it has not been derived from the disorder of a solid.

In a real disordered solid, the longest waves escape this description. For small $q$, $\cos q_x\approx1-q_x^2/2$ gives $w^2\approx q^2/6$, so

$$\omega\approx\frac{\Omega a}{\sqrt6}\,|\mathbf k|,\qquad \mathbf k=\mathbf q/a .$$

These are sound waves, and their frequencies reach down to zero. A glass carries sound too, since a wave much longer than $a$ averages over the disorder. At temperature $T$ the waves with $\hbar\omega<k_BT$ remain excited. Their number is proportional to the volume of a sphere of radius $|\mathbf k|\propto T$, hence to $T^3$, and each holds an energy of order $k_BT$. Their heat capacity falls as a power of $T$, while that of the single-frequency oscillators falls as $x^2e^{-x}$. At sufficiently low temperature the sound waves therefore outweigh these oscillators, and the exponential freezing-out found in part (c) is a defect of the single frequency. The model is therefore limited to temperatures at which $k_BT$ is not small compared with $h\nu$. Even there it leaves out the heat carried by long sound waves, so its value for a real glass has to be compared with measurement before it is relied on.

## Calculated quantities

```
MODEL PARAMETERS
spacing a = 0.25 nm
frequency nu = 5.0 THz
half period tau = 0.100 ps
h nu / k_B = 240.0 K
RESULTS AT 300 K
x = h nu/(k_B T) = 0.7999
heat capacity per atom c = 3.9280e-23 J/K
c / (3 k_B) = 0.9483
heat capacity per volume = 2.5139e+06 J/(m^3 K)
diffusivity a^2/(6 tau) = 1.0417e-07 m^2/s
kappa = c nu/(3a) = 0.2619 W/(m K)
kappa with computed lattice step = 0.1523 W/(m K)
TEMPERATURE DEPENDENCE
kappa at 30 K = 0.00594 W/(m K)
kappa at 100 K = 0.17454 W/(m K)
kappa at 300 K = 0.26187 W/(m K)
kappa at 1000 K = 0.27481 W/(m K)
high-temperature limit k_B nu/a = 0.2761 W/(m K)
TESTS
slab against formula, largest relative error = 1.2e-07
slab / high-T limit at T = 50 h nu/k_B: 0.999967
slab / low-T limit at T = h nu/(20 k_B): 1.000000
rms work / energy in half a period, sampled = 0.9041
rms work / energy, formula pi/sqrt(12) = 0.9069
mean work / energy, sampled = 0.0052
total site energy S0, wave-vector average = 1.13776
total site energy S0, direct integration = 1.13776
mean square step R, wave-vector average = 0.58162 a^2
mean square step R, direct integration = 0.58162 a^2
runs with scrambled phases = 500
mean square spread after 1, 2, 3, 4 half periods, in a^2:
  scrambled phases: 0.584 1.169 1.731 2.305
  coherent waves:   0.582 2.373 5.401 9.612
growth from 2 to 4, scrambled = 1.972
growth from 2 to 4, coherent = 4.050
```
